# Static sheet polarizability of a massive Dirac monolayer and its limits: test program

```python
"""Static sheet polarizability of an undoped massive Dirac monolayer.

Result under test: alpha = g e^2 / (6 pi gap), independent of velocity.
h(k) = hv (kx sx + ky sy) + m sz, with m = gap/2 and hv = hbar*velocity.
g = number of cones; alpha = dipole per area / total in-plane field.
Internal units: eV, nm, elementary charge. Then alpha is in e^2/eV, and
alpha/eps0 is a length obtained with E2 = e^2/eps0 in eV nm.
The program also tests sheet screening and sizes neglected effects.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, solve_banded
from scipy.optimize import brentq

PI = np.pi
E2 = sc.e / sc.epsilon_0 * 1e9
HB2M = sc.hbar**2 / sc.m_e / sc.e * 1e18
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)


def gauss(n, lo=0.0, hi=1.0):
    x, w = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


def states(ux, uy, m):
    ux, uy = np.asarray(ux), np.asarray(uy)
    h = ux[..., None, None] * SX + uy[..., None, None] * SY + m * SZ
    return np.linalg.eigh(h)


def polar_mesh(n, nphi, kmax=None):
    """Plane mesh with weights d2k/(2 pi)^2; infinite if kmax is None."""
    if kmax is None:
        t, w = gauss(n)
        k, w = t / (1 - t), w / (1 - t)**2
    else:
        k, w = gauss(n, 0.0, kmax)
    phi = 2 * PI * (np.arange(nphi) + 0.5) / nphi
    weight = (w * k)[:, None] * np.ones(nphi) / (2 * PI * nphi)
    return k[:, None] * np.cos(phi), k[:, None] * np.sin(phi), weight


def field_response(kx, ky, vx, vy, m, axis=0):
    """Second-order response of one k point from numerical eigenstates."""
    energy, vec = states(vx * kx, vy * ky, m)
    dh = vx * SX if axis == 0 else vy * SY
    low, high = vec[..., :, 0], vec[..., :, 1]
    element = np.einsum('...i,ij,...j->...', high.conj(), dh, low)
    split = energy[..., 1] - energy[..., 0]
    return 2 * abs(element)**2 / split**3


def alpha_numeric(gap, vx, vy=None, axis=0, kmax=None):
    vy = vx if vy is None else vy
    kx, ky, w = polar_mesh(180, 64, kmax)
    return np.sum(w * field_response(kx, ky, vx, vy, gap / 2, axis))


def alpha_formula(gap, cones=1):
    return cones / (6 * PI * gap)


# Main law: widely different gaps and velocities.
for gap_test in (0.5, 1.0, 2.0, 4.0):
    for hv_test in (0.35, 0.7, 1.4):
        value = alpha_numeric(gap_test, hv_test)
        assert abs(value / alpha_formula(gap_test) - 1) < 1e-6
slope_gap = np.log(alpha_numeric(2.2, .35)
                   / alpha_numeric(1.8, .35)) / np.log(2.2 / 1.8)
slope_v = np.log(alpha_numeric(2.0, .7)
                 / alpha_numeric(2.0, .35)) / np.log(2.0)
assert abs(slope_gap + 1) < 1e-5 and abs(slope_v) < 1e-5

# Unequal velocities leave their ratio in the response.
aniso_x = alpha_numeric(2.0, 0.7, 0.35, 0) / alpha_formula(2.0)
aniso_y = alpha_numeric(2.0, 0.7, 0.35, 1) / alpha_formula(2.0)
assert abs(aniso_x - 2) < 1e-5 and abs(aniso_y - 0.5) < 1e-5

# In one dimension the velocity does not cancel.
t, w = gauss(180)
line_k, line_w = t / (1 - t), w / (1 - t)**2
chain = []
for hv_test in (0.35, 0.7):
    f = field_response(line_k, 0 * line_k, hv_test, hv_test, 1.0)
    chain.append(np.sum(line_w * f) / PI)
    assert abs(chain[-1] / (hv_test / (6 * PI)) - 1) < 1e-6


def alpha_at_q(q, gap, hv):
    """Static density response / q^2 from eigenvector overlaps."""
    kx, ky, weight = polar_mesh(180, 96)
    e1, u1 = states(hv * (kx - q / 2), hv * ky, gap / 2)
    e2, u2 = states(hv * (kx + q / 2), hv * ky, gap / 2)
    overlap = np.sum(u2[..., :, 1].conj() * u1[..., :, 0], axis=-1)
    response = 2 * abs(overlap)**2 / (e2[..., 1] - e1[..., 0])
    return np.sum(weight * response) / q**2


assert abs(alpha_at_q(0.03, 2.0, 0.35) / alpha_formula(2.0) - 1) < 1e-4

# Example parameters, round values for a dichalcogenide-like monolayer.
gap, hv, cones, lattice = 2.0, 0.35, 4, 0.32
kappa_top, kappa_bottom = 1.0, 3.9
spin_split, remote_energy, valence_electrons = 0.15, 8.0, 18
temperature, residual_cm2, field_mvcm = 300.0, 1e10, 1.0
m = gap / 2
alpha = alpha_formula(gap, cones)
alpha_length = E2 * alpha
r0 = alpha_length / 2
kappa = (kappa_top + kappa_bottom) / 2


def sheet_potential(q, sheet_length, top, bottom):
    """Finite-volume Poisson solution at z=0 for a unit source/eps0."""
    half, step = 2000, 0.006 / q
    size = 2 * half + 1
    face = np.r_[np.full(half + 1, bottom), np.full(half + 1, top)]
    diagonal = (face[:-1] + face[1:]) * (1 / step + q**2 * step / 2)
    diagonal[half] += sheet_length * q**2
    band = np.zeros((3, size))
    band[0, 1:] = -face[1:-1] / step
    band[1] = diagonal
    band[2, :-1] = -face[1:-1] / step
    source = np.zeros(size)
    source[half] = 1
    return solve_banded((1, 1), band, source)[half]


for q_test in (0.1, 1.0, 3.0):
    phi0 = sheet_potential(q_test, alpha_length, kappa_top, kappa_bottom)
    expected = 1 / (2 * q_test * (kappa + r0 * q_test))
    assert abs(phi0 / expected - 1) < 1e-4

# Finite cone: one valley takes half of the hexagonal Brillouin zone.
zone_area = 8 * PI**2 / (np.sqrt(3) * lattice**2)
k_cut = np.sqrt(zone_area / (2 * PI))


def cutoff_factor(velocity):
    ratio = m / np.hypot(m, velocity * k_cut)
    return 1 - 0.75 * ratio - 0.25 * ratio**3


for hv_test in (hv, 2 * hv):
    direct = alpha_numeric(gap, hv_test, kmax=k_cut)
    direct /= alpha_formula(gap)
    assert abs(direct - cutoff_factor(hv_test)) < 1e-6
cut_energy = np.hypot(m, hv * k_cut)

split_numeric = 2 * (alpha_numeric(gap, hv)
                     + alpha_numeric(gap + spin_split, hv))
split_factor = split_numeric / alpha
finite_q_factor = alpha_at_q(1 / r0, gap, hv) / alpha_formula(gap)

# Remote electrons: oscillator response, checked by diagonalization.
ladder_op = np.diag(np.sqrt(np.arange(1, 40)), 1)
position = (ladder_op + ladder_op.T) / np.sqrt(2)
oscillator = np.diag(np.arange(40) + 0.5)
force = 0.1
shift = np.linalg.eigvalsh(oscillator + force * position)[0] - 0.5
assert abs(-2 * shift / force**2 - 1) < 1e-9
cell_area = np.sqrt(3) * lattice**2 / 2
electron_density = valence_electrons / cell_area
r0_remote = E2 * HB2M * electron_density / remote_energy**2 / 2
r0_total = r0 + r0_remote


def exchange_blocks(y, z, interaction):
    """Angular reduction of exchange for polar and azimuthal tilts."""
    t, w = gauss(64)
    angle, w = PI * t**3, 6 * PI * t**2 * w
    yy, zz = y[:, None, None], z[None, :, None]
    distance = np.sqrt((yy - zz)**2 + 4 * yy * zz * np.sin(angle / 2)**2)
    v = interaction(distance) * w
    c1 = v @ np.cos(angle)
    c2 = v @ np.cos(angle)**2
    s2 = v @ np.sin(angle)**2
    cy, cz = 1 / np.hypot(1, y)[:, None], 1 / np.hypot(1, z)[None, :]
    sy, sz = y[:, None] * cy, z[None, :] * cz
    tt = cy * cz * c2 + sy * sz * c1
    return [b / (8 * PI**2) for b in (tt, cy * s2, cz * s2, c2)]


# First exchange correction: radial equation against density matrices.
def smooth(distance):
    return np.exp(-distance**2)


y, wy = gauss(12, 0, 4)
tt, tp, pt, pp = exchange_blocks(y, y, smooth)
tilt_t, tilt_p = 0.5 / (1 + y**2), 0.5 / (1 + y**2)**1.5
left_t, left_p = wy * y * tilt_t, wy * y * tilt_p
first_radial = (left_t @ tt @ left_t + left_t @ tp @ left_p
                + left_p @ pt @ left_t + left_p @ pp @ left_p) / (4 * PI)
kx, ky, weight = polar_mesh(12, 48, 4.0)
energy, vec = states(kx, ky, 1.0)
low, high = vec[..., :, 0], vec[..., :, 1]
split = energy[..., 1] - energy[..., 0]
dipole = -1j * np.einsum('...i,ij,...j->...', high.conj(), SX, low) / split
change = -(dipole / split)[..., None, None] * (
    high[..., :, None] * low.conj()[..., None, :])
change = change + np.swapaxes(change.conj(), -1, -2)
weighted = (weight[..., None, None] * change).reshape(-1, 4)
px, py = kx.ravel(), ky.ravel()
square = (px[:, None] - px)**2 + (py[:, None] - py)**2
first_direct = np.sum(weighted.conj() * (np.exp(-square) @ weighted)).real
assert abs(first_radial / first_direct - 1) < 1e-5


def attraction_factor(velocity, screening_length, n=100, nb=5):
    """Polarizability with screened exchange / independent-electron value.

    The finite basis leaves the factors printed below about 1-3% too low.
    """
    coupling = E2 / (4 * PI * velocity)
    rho = screening_length * m / velocity

    def screened(distance):
        return 2 * PI * coupling / (distance * (1 + rho * distance))

    def radial(count):
        t, w = gauss(count)
        y = t / (1 - t)
        e = np.hypot(1, y)
        polar = np.array([e**(-2 - i) for i in range(nb)])
        azimuth = np.array([e**(-3 - i) for i in range(nb)])
        return y, w * y / (1 - t)**2, e, polar, azimuth

    # Two different meshes avoid the integrable singularity at equal k.
    y, wy, e, ft, fp = radial(n)
    z, wz, _, gt, gp = radial(n + 1)
    tt, tp, pt, pp = exchange_blocks(y, z, screened)
    free = np.zeros((2 * nb, 2 * nb))
    free[:nb, :nb] = (ft * wy * e) @ ft.T
    free[nb:, nb:] = (fp * wy * e) @ fp.T
    lt, lp, rt, rp = ft * wy, fp * wy, (gt * wz).T, (gp * wz).T
    exchange = np.block([[lt @ tt @ rt, lt @ tp @ rp],
                         [lp @ pt @ rt, lp @ pp @ rp]])
    matrix = free - (exchange + exchange.T) / 2
    drive = np.r_[ft @ (wy / (2 * e)), fp @ (wy / (2 * e**2))]
    assert eigh(matrix, free, eigvals_only=True)[0] > 0
    return 3 * drive @ np.linalg.solve(matrix, drive)


attraction = attraction_factor(hv, r0_total)
attraction_fast = attraction_factor(2 * hv, r0_total)
attraction_check = attraction_factor(hv, r0_total, 140, 6)
assert abs(attraction / attraction_check - 1) < 0.01
assert attraction > 1 and abs(attraction - attraction_fast) > 0.01

# Thermal carriers and the sensitivity of the undoped condition.
kt = sc.k * temperature / sc.e


def electrons(mu):
    s, w = gauss(100, 0, 40 * kt)
    band_energy = m + s
    occupation = 1 / (np.exp((band_energy - mu) / kt) + 1)
    return cones / (2 * PI * hv**2) * np.sum(w * band_energy * occupation)


intrinsic_cm2 = electrons(0.0) * 1e14
residual = residual_cm2 * 1e-14
mu = brentq(lambda value: electrons(value) - residual, 0, m)
step = 1e-4 * kt
dn_dmu = (electrons(mu + step) - electrons(mu - step)) / (2 * step)
assert abs(dn_dmu * kt / residual - 1) < 0.002
doping_length = 2 / (E2 * dn_dmu)

# Tunnelling law checked by integrating a driven two-level system.
sweep, edge = 2.0, 40.0
start = states(-edge, 0.0, 1.0)[1][:, 0]
motion = solve_ivp(lambda u, psi: -1j / sweep * ((u * SX + SZ) @ psi),
                   (-edge, edge), start, method='DOP853',
                   rtol=1e-8, atol=1e-10)
upper = states(edge, 0.0, 1.0)[1][:, 1]
transfer = abs(np.vdot(upper, motion.y[:, -1]))**2
assert abs(transfer - np.exp(-PI / sweep)) < 2e-3
field_vnm = field_mvcm * 0.1
tunnel_exponent = PI * m**2 / (hv * field_vnm)
field_parameter = hv * field_vnm / gap**2


def show(label, value, unit='', digits=5):
    print(f'{label}: {value:.{digits}g} {unit}'.rstrip())


show('Gap', gap, 'eV')
show('hbar times velocity', hv, 'eV nm')
show('Number of cones', cones)
show('Lattice constant', lattice, 'nm')
show('e^2/eps0', E2, 'eV nm')
show('Sheet polarizability alpha', alpha * sc.e, 'F')
show('alpha/eps0', alpha_length, 'nm')
show('Screening length r0 in vacuum', r0, 'nm')
show('r0 in vacuum, converted', 10 * r0, 'angstrom')
show('Dielectric constant above', kappa_top)
show('Dielectric constant below', kappa_bottom)
show('Mean surrounding dielectric constant', kappa)
show('Crossover length r0/kappa', r0 / kappa, 'nm')
show('Numerical log slope against gap', slope_gap)
print(f'Numerical log slope against velocity: {slope_v:.1e}')
show('Anisotropic xx factor, vx/vy=2', aniso_x)
show('Anisotropic yy factor, vx/vy=2', aniso_y)
show('1D response ratio on doubling v', chain[1] / chain[0])
show('Cone cutoff wavevector', k_cut, '1/nm')
show('Cone cutoff band energy', cut_energy, 'eV')
show('Finite-cone factor', cutoff_factor(hv))
show('Finite-cone factor at doubled v', cutoff_factor(2 * hv))
show('Assumed spin splitting', spin_split, 'eV')
show('Spin-splitting factor', split_factor)
show('Finite-q wavevector 1/r0', 1 / r0, '1/nm')
show('Finite-q factor at 1/r0', finite_q_factor)
show('Valence electrons per cell', valence_electrons)
show('Assumed remote transition energy', remote_energy, 'eV')
show('Remote-band r0 estimate', r0_remote, 'nm', 3)
show('Remote/Dirac polarizability ratio', r0_remote / r0, '', 3)
show('Dirac plus remote r0 estimate', r0_total, 'nm', 3)
show('Electron-hole attraction factor', attraction, '', 3)
show('Attraction factor, larger basis and grid', attraction_check, '', 3)
show('Attraction factor at doubled v', attraction_fast, '', 3)
show('Temperature', temperature, 'K')
show('Thermal energy', kt, 'eV')
show('Intrinsic electron density', intrinsic_cm2, 'cm^-2', 3)
show('Assumed residual electron density', residual_cm2, 'cm^-2')
show('Residual-doping screening length', doping_length, 'nm', 3)
show('In-plane field', field_mvcm, 'MV/cm')
show('Field parameter e E hbar v/gap^2', field_parameter)
show('Tunnelling exponent', tunnel_exponent)
show('Tunnelling probability per pass', np.exp(-tunnel_exponent), '', 3)
show('Two-level test, integrated probability', transfer, '', 4)
show('Two-level test, formula', np.exp(-PI / sweep), '', 4)
print('ALL CHECKS PASSED')
```

It prints:

```
Gap: 2 eV
hbar times velocity: 0.35 eV nm
Number of cones: 4
Lattice constant: 0.32 nm
e^2/eps0: 18.095 eV nm
Sheet polarizability alpha: 1.7e-20 F
alpha/eps0: 1.92 nm
Screening length r0 in vacuum: 0.95998 nm
r0 in vacuum, converted: 9.5998 angstrom
Dielectric constant above: 1
Dielectric constant below: 3.9
Mean surrounding dielectric constant: 2.45
Crossover length r0/kappa: 0.39183 nm
Numerical log slope against gap: -1
Numerical log slope against velocity: -2.2e-15
Anisotropic xx factor, vx/vy=2: 2
Anisotropic yy factor, vx/vy=2: 0.5
1D response ratio on doubling v: 2
Cone cutoff wavevector: 8.4173 1/nm
Cone cutoff band energy: 3.1112 eV
Finite-cone factor: 0.75063
Finite-cone factor at doubled v: 0.87334
Assumed spin splitting: 0.15 eV
Spin-splitting factor: 0.96512
Finite-q wavevector 1/r0: 1.0417 1/nm
Finite-q factor at 1/r0: 0.98698
Valence electrons per cell: 18
Assumed remote transition energy: 8 eV
Remote-band r0 estimate: 2.19 nm
Remote/Dirac polarizability ratio: 2.28
Dirac plus remote r0 estimate: 3.15 nm
Electron-hole attraction factor: 1.54
Attraction factor, larger basis and grid: 1.55
Attraction factor at doubled v: 1.37
Temperature: 300 K
Thermal energy: 0.025852 eV
Intrinsic electron density: 0.000219 cm^-2
Assumed residual electron density: 1e+10 cm^-2
Residual-doping screening length: 28.6 nm
In-plane field: 1 MV/cm
Field parameter e E hbar v/gap^2: 0.00875
Tunnelling exponent: 89.76
Tunnelling probability per pass: 1.04e-39
Two-level test, integrated probability: 0.2079
Two-level test, formula: 0.2079
ALL CHECKS PASSED
```
